\section*{The Brinkman–Rice transition from the half-filled Gutzwiller energy}

\section*{The problem}

Electrons on a lattice with one orbital per site gain energy by hopping and pay an energy $U$ whenever two of them share a site. With one electron per site, can this repulsion alone stop the motion? Take the Hubbard Hamiltonian
\begin{equation}
H=T+U\sum_i n_{i\uparrow}n_{i\downarrow},\qquad
T=-t\sum_{\langle ij\rangle\sigma}\left(c^\dagger_{i\sigma}c_{j\sigma}+c^\dagger_{j\sigma}c_{i\sigma}\right),
\end{equation}
with $t>0$ and $U>0$. Atomic units are used in the algebra, eV in the numbers. The lattice has one site per cell, $Z$ equivalent neighbours per site, and two sublattices such that hopping connects one to the other. The on-site energy is zero, so $T$ contains hopping alone.

Let $|\Phi_0\rangle$ be the half-filled Fermi sea without magnetic or charge order, so that $\langle n_{i\sigma}\rangle_0=\tfrac12$, and let $P_{ij}=\langle c^\dagger_{i\sigma}c_{j\sigma}\rangle_0$, which is real. The uncorrelated kinetic energy per site, summed over both spins, is
\begin{equation}
\bar\varepsilon=\frac{\langle T\rangle_0}{N}=-2ZtP_{\rm nn}<0 .
\end{equation}
The factor is $Z/2$ bonds per site, times two directions, times two spins. The trial state is $|\Psi\rangle=\prod_iP_i|\Phi_0\rangle$, where $P_i$ multiplies an empty, singly occupied or doubly occupied site by $\lambda_0$, $\lambda_1$ or $\lambda_2$, all non-negative.

\section*{(a) The energy as a function of double occupancy}

\textit{Fix the weights by $\langle P_i^2\rangle_0=1$ and $\langle P_i^2n_{i\sigma}\rangle_0=\tfrac12$. Find the factor by which the projectors on two sites reduce the hopping between them, and the resulting energy per site.}

\textbf{Solution.} In $|\Phi_0\rangle$ the two spins are independent, so each of the four local states has probability $\tfrac14$. Define $d=\lambda_2^2/4$, the probability of double occupancy after projection of this site alone. The density condition and then the norm give
\begin{align}
\tfrac14\lambda_1^2+\tfrac14\lambda_2^2=\tfrac12\;&\Rightarrow\;\lambda_1^2=2(1-2d),\\
\tfrac14\lambda_0^2+\tfrac12\lambda_1^2+\tfrac14\lambda_2^2=1\;&\Rightarrow\;\lambda_0^2=4\left[1-(1-2d)-d\right]=4d .
\end{align}
Empty and doubly occupied sites are equally likely, as half filling requires.

These conditions do not restrict the state. If $D$ sites are doubly occupied, then $D$ are empty and $N-2D$ singly occupied, so the total weight is $\lambda_1^Ng^D$ with
\begin{equation}
g=\frac{\lambda_0\lambda_2}{\lambda_1^2}=\frac{2d}{1-2d}.
\label{g}
\end{equation}
This is the usual one-parameter Gutzwiller state.

Now consider $P_ic^\dagger_{i\uparrow}P_i$. It takes an empty site to $\uparrow$ with factor $\lambda_1\lambda_0$, and a $\downarrow$ site to a doubly occupied one with factor $\lambda_2\lambda_1$. Because $\lambda_0=\lambda_2$, the factors agree, and
\begin{equation}
P_ic^\dagger_{i\sigma}P_i=\sqrt q\,c^\dagger_{i\sigma},\qquad q=\lambda_0^2\lambda_1^2=8d(1-2d).
\end{equation}
This is an operator identity. A hop contains one such factor at each end, so it is multiplied by $q$. At $d=\tfrac14$ there is no projection and $q=1$; at $d=0$ no electron can move without creating a forbidden pair and $q=0$.

The Gutzwiller approximation ignores the projectors on all other sites, the spectators. The energy per site is then
\begin{equation}
E(d)=8d(1-2d)\,\bar\varepsilon+Ud,\qquad 0\le d\le\tfrac12 .
\label{E}
\end{equation}

\section*{(b) What the spectators do}

\textit{Find the leading corrections from the spectators for weak projection, and show how they depend on $Z$.}

\textbf{Solution.} Write $\delta n=n-\tfrac12$ and $A_l=\delta n_{l\uparrow}\delta n_{l\downarrow}$. On empty and doubly occupied sites $A_l=\tfrac14$; on singly occupied ones $A_l=-\tfrac14$. Hence
\begin{equation}
P_l^2=1+xA_l,\qquad x=4(4d-1),
\end{equation}
since $1+x/4=4d$ and $1-x/4=2(1-2d)$. Weak projection means small $x$.

\emph{Double occupancy.} Here $P_in_{i\uparrow}n_{i\downarrow}P_i=4d\,n_{i\uparrow}n_{i\downarrow}$. For $l\ne i$, Wick's theorem gives $\langle n_{i\sigma}\delta n_{l\sigma}\rangle_0=-P_{il}^2$, so the product over both spins is $P_{il}^4$. The norm has no first-order term because $\langle A_l\rangle_0=0$. With $4d=1+x/4$,
\begin{equation}
\langle n_{i\uparrow}n_{i\downarrow}\rangle=\tfrac14+x\left(\tfrac1{16}+S\right)+O(x^2),\qquad S=\sum_{l\ne i}P_{il}^4 .
\label{dexp}
\end{equation}

\emph{Hopping.} For a hop of spin $\sigma$, the first-order term contains $\langle\delta n_l\rangle_0=0$ for the other spin and vanishes. At second order, two spectators $l,m$ give
\begin{equation}
-P_{lm}^2\left[-P_{ij}P_{lm}^2+P_{il}P_{lm}P_{mj}+P_{im}P_{ml}P_{lj}\right].
\end{equation}
The prefactor is the correlation of the other spin. In the bracket stand the disconnected term and the two chains from $i$ to $j$. For the first chain the contractions are $P_{il}$, $P_{lm}$ and $\langle c_jc_m^\dagger\rangle_0=-P_{mj}$, with an odd permutation; for the second there are two negative contractions and an even permutation. Both chains are therefore positive.

The norm contributes $\sum_{l<m}P_{lm}^4$ over all pairs, whereas in the numerator $l,m$ must differ from $i,j$. Pairs touching $i$ or $j$ leave the remainder $-P_{ij}(2S-P_{ij}^4)$. For the chains, let $O$ be the off-diagonal part of $P$ and $C_{lm}=O_{lm}^3$. Removing $l=j$ and $m=i$ from the free sum, and restoring the term removed twice, gives
\begin{equation}
\sum_{l,m\notin\{i,j\}}P_{il}C_{lm}P_{mj}=(OCO)_{ij}-2SP_{ij}+P_{ij}^5 .
\end{equation}
This enters with a minus sign, so the terms in $S$ and $P_{ij}^5$ cancel and $-(OCO)_{ij}$ remains.

Since $P$ projects on the occupied levels, $P^2=P$. With $P=\tfrac12+O$ this gives $O^2=\tfrac14$. Translation-invariant matrices commute, so $OCO=O^2C=C/4$. Multiplying by $q=(1+x/4)(1-x/4)=1-x^2/16$, the kinetic energy relative to $\bar\varepsilon$ becomes
\begin{equation}
1-\frac{x^2}{16}\left(1+4P_{\rm nn}^2\right)+O(x^3).
\label{qexp}
\end{equation}

The diagonal of $O^2=\tfrac14$ reads $\sum_{j\ne i}P_{ij}^2=\tfrac14$. The $Z$ equivalent neighbours cannot exceed this sum, so $4P_{\rm nn}^2\le1/Z$. On a hypercubic lattice every other site belongs to a set of at least $Z$ equivalent ones; hence $P_{ij}^2\le1/(4Z)$ and $S\le1/(16Z)$. Both corrections vanish as $Z\to\infty$.

For higher orders, a line over distance $R$ is of order $Z^{-R/2}$, and about $Z^R$ sites lie at that distance. Three lines joining two sites thus give $Z^{R-3R/2}$, which also vanishes. This is power counting, not a full proof; below, Eq.~(\ref{E}) is taken as the definition of the approximation.

The complete Gutzwiller state on an eight-site cube tests both expansions. There $Z=3$, $P_{\rm nn}=\tfrac14$ and $S=0.01563$. Equation~(\ref{dexp}) predicts the slope $0.0625+0.0156=0.0781$, and the many-body state gives $0.07813$. Equation~(\ref{qexp}) predicts the coefficient $(1+\tfrac14)/16=0.0781$, and the state again gives $0.07813$. On a hypercube with 101 neighbours $S$ has fallen to $0.00026$. For the simple cubic lattice $P_{\rm nn}=0.167$, so at the same $x$, that is, the same $g$, the leading loss of kinetic energy is 11\% larger than in the approximation. This is not a comparison at equal double occupancy, which the spectators change as well.

\section*{(c) Minimize the energy}

\textit{Find the minimum of Eq.~(\ref{E}) for every $U>0$. At what $U$ does its character change?}

\textbf{Solution.} With $\bar\varepsilon=-|\bar\varepsilon|$,
\begin{equation}
E(d)=(U-8|\bar\varepsilon|)\,d+16|\bar\varepsilon|\,d^2,\qquad
\frac{dE}{dd}=U-8|\bar\varepsilon|+32|\bar\varepsilon|\,d .
\label{quad}
\end{equation}
The second derivative $32|\bar\varepsilon|$ is positive, so there is one minimum. The derivative vanishes at $d=(8|\bar\varepsilon|-U)/(32|\bar\varepsilon|)$, which is an allowed value if $U\le8|\bar\varepsilon|$. For larger $U$ the energy rises from $d=0$ onwards, and the minimum sits at that boundary. The change occurs at
\begin{equation}
\boxed{U_c=8|\bar\varepsilon|}
\end{equation}
With $u=U/U_c<1$,
\begin{align}
d&=\tfrac14(1-u),\\
q&=2(1-u)\left[1-\tfrac12(1-u)\right]=(1-u)(1+u)=1-u^2,\\
E&=-|\bar\varepsilon|(1-u^2)+8|\bar\varepsilon|u\,\tfrac14(1-u)\notag\\
&=-|\bar\varepsilon|(1-u)(1+u-2u)=-|\bar\varepsilon|(1-u)^2 .
\label{Emin}
\end{align}
For $u\ge1$, $d=q=E=0$: each site holds one electron and hopping has ceased. This is the Brinkman--Rice transition.

For small $U$, expanding the square gives $E=\bar\varepsilon+U/4-|\bar\varepsilon|u^2$. The first two terms are the energy of the uncorrelated state; the third is the gain from avoiding double occupancy.

\section*{(d) The character of the metal}

\textit{Is the transition continuous, and what happens to the electron mass?}

\textbf{Solution.} From Eq.~(\ref{Emin}),
\begin{equation}
\frac{dE}{dU}=\frac{2|\bar\varepsilon|(1-u)}{8|\bar\varepsilon|}=\frac{1-u}{4}=d .
\end{equation}
This must hold, because at the minimum the implicit change of $d$ does not alter $E$. The slope reaches zero at $U_c$ and stays there, so $E$ and $d$ are continuous. The second derivative jumps from $-1/(4U_c)$ to zero. Within this approximation at zero temperature the transition is of second order.

Now promote one electron of the Fermi sea from $\mathbf k$ to $\mathbf k'$, keeping the density fixed. The energy changes through $\langle T\rangle_0$ and through $d$, but the latter contribution vanishes to first order at the minimum. The cost is $q(\varepsilon_{\mathbf k'}-\varepsilon_{\mathbf k})$: the band is narrowed by $q$, and the mass ratio is
\begin{equation}
\frac{m^*}{m}=\frac1q=\frac1{1-u^2}\simeq\frac1{2(1-u)}\quad(u\to1).
\end{equation}
The metal ends because its carriers become infinitely heavy; their number does not go to zero.

\section*{(e) Why there is a threshold}

\textit{Express the energy through $g$ near $g=0$, and compare it with the complete Gutzwiller state on a finite cluster.}

\textbf{Solution.} Solving Eq.~(\ref{g}) for $d$ gives
\begin{equation}
d=\frac{g}{2(1+g)},\qquad q=\frac{4g}{(1+g)^2},\qquad
E=\left(\frac U2-4|\bar\varepsilon|\right)g+O(g^2).
\end{equation}
Cost and gain are both linear in $g$. Their ratio decides whether any double occupancy appears, and this again gives $U=8|\bar\varepsilon|$.

On a finite cluster, $|\Psi\rangle\propto|\Phi^{(0)}\rangle+g|\Phi^{(1)}\rangle+\dots$, where the superscript counts doubly occupied sites. The probability of double occupancy starts as $\kappa g^2$. The kinetic energy per site starts as $-ag$, from hops that create a pair of one doubly occupied and one empty site, followed by $-bg^2$, from the motion of such pairs. Thus
\begin{equation}
E\simeq-ag+(\kappa U-b)g^2,\qquad g_{\min}\simeq\frac{a}{2(\kappa U-b)}
\end{equation}
for large $U$. If $a>0$, as on the cube, $g$ stays positive at every finite $U$, and the energy tends to $-a^2/(4\kappa U)$. This residue of virtual hopping, of order $t^2/U$, is absent from Eq.~(\ref{E}). The argument concerns a fixed cluster; it does not settle the limit of an infinite lattice.

The cube with $t=0.2$ eV has $U_c=2.400$ eV in the approximation. At $U=1.2\,U_c$ the approximation gives zero energy per site, the complete Gutzwiller state $-0.031$ eV with $d=0.014$, and exact diagonalization of the same cluster $-0.052$ eV. At $U=0.779\,U_c$ the three energies are $-0.015$, $-0.054$ and $-0.076$ eV. With three neighbours, the approximation misses most of the small energy that remains near the transition.

\section*{(f) A worked case}

\textit{Evaluate the results for a simple cubic band with $t=0.2$ eV and $U=2.5$ eV.}

\textbf{Solution.} The width is $12t=2.4$ eV. The band average gives $|\bar\varepsilon|=2.0048\,t=0.401$ eV, hence
\begin{align}
U_c&=8\times0.401=3.21\ {\rm eV}\quad(0.118\ \text{hartree}),\\
u&=2.5/3.208=0.779,\qquad d=\tfrac14(1-0.779)=0.055,\\
q&=1-0.779^2=0.393,\qquad m^*/m=2.5 .
\end{align}
The kinetic energy is $q\bar\varepsilon=-0.157$ eV, the interaction energy $Ud=+0.138$ eV, and their sum $-0.0195$ eV per site. The uncorrelated state would have $-0.401+0.625=+0.224$ eV. Correlation thus lowers the energy by about $0.24$ eV, but the metal ends up barely below the immobile state.

Direct numerical minimization of Eq.~(\ref{E}) gives $d=0.172$, $0.016$ and $0.000$ at $U=1.0$, $3.0$ and $3.5$ eV, on both sides of the threshold.

\section*{(g) What could overturn the result}

\textit{Estimate the effects of magnetic order, temperature, orbital degeneracy and band shape for this case.}

\textbf{Solution.} \emph{Magnetic order.} Let a staggered field $\Delta$ act oppositely on the two spins. It couples $\mathbf k$ states of energies $\pm\varepsilon$ and produces levels $\pm\sqrt{\varepsilon^2+\Delta^2}$. If $m$ is half the staggered difference $n_\uparrow-n_\downarrow$, the field energy is $-2\Delta m$ per site and the interaction energy $U(\tfrac14-m^2)$. Removing the field energy and using the self-consistency condition $\Delta=Um$,
\begin{equation}
E_{\rm AF}=-\left\langle\sqrt{\varepsilon^2+\Delta^2}\right\rangle+\frac{\Delta^2}{U}+\frac U4 ,
\end{equation}
where the average runs over the band. Setting the derivative with respect to $\Delta$ to zero reproduces that condition. The minimum is $-0.091$ eV, below $-0.0195$ eV. Part of this margin is the error of the approximation: on the cube at $U=0.779\,U_c$ the same antiferromagnetic state lies 47 meV below the approximation but only 7 meV below the complete Gutzwiller state. By this comparison of two approximate energies, the paramagnetic metal is not the ground state on this lattice at $U=2.5$ eV. The two approximate energies cross already at $U=0.98$ eV. That is not the onset of magnetism, since a correlated antiferromagnetic state was not tried. The Brinkman--Rice transition can bear on a real ground state only if frustration or another cause suppresses the order, and even then it is an approximate description.

\emph{Temperature.} At 300 K, the narrowed band with $d$ held at its zero-temperature value has free energy $-0.0235$ eV per site. An insulator of free spins has $-k_BT\ln2=-0.0179$ eV. Compared with free spins alone, the metal is lower by 6 meV. At fixed $U$ and temperature, and with $d$ still held at its zero-temperature value, narrowing the band by 4.4\% reverses the order, against 22\% at zero temperature. This figure is only indicative. If $d$ is relaxed to the local metallic minimum of the same free energy, that minimum disappears between 3\% and 4\% narrowing, while it is still about 2 meV below free spins. The estimate suggests that spin entropy moves the switching point far from $U_c$, but it fixes neither the location nor the order of the transition. The estimate cannot be continued to $U_c$. As $q\to0$ the narrowed band acquires the entropy $2k_B\ln2$ per site, which counts empty and doubly occupied sites that the projection has removed, and its free energy falls spuriously below that of free spins. For the same reason $d$ was held fixed: minimizing this free energy over $d$ would favour the spurious entropy at $d=0$. Free spins are a crude assumption here: the exchange $4t^2/U=0.064$ eV exceeds $k_BT=0.026$ eV.

\emph{Orbital degeneracy.} Take two equivalent orbitals, two electrons per site, interaction $\tfrac U2(n-2)^2$ and no Hund exchange. Let sites with one and with three electrons each have small probability $p$, shared among four configurations; the six two-electron configurations share the rest. Without projection each of the 16 configurations has probability $\tfrac1{16}$, so a configuration $\Gamma$ of probability $p_\Gamma$ has the weight $\lambda_\Gamma=4\sqrt{p_\Gamma}$. Adding a given electron takes $\Gamma$ to $\Gamma'$ with the factor $\lambda_\Gamma\lambda_{\Gamma'}=16\sqrt{p_\Gamma p_{\Gamma'}}$. Unlike in (a), this factor depends on $\Gamma$; the approximation replaces it by its average over the eight configurations that lack this electron. Hence $\sqrt q$ is twice the sum of $\sqrt{p_\Gamma p_{\Gamma'}}$ over the linked pairs. Six of these pairs have nonzero weight, three from one to two electrons and three from two to three, so
\begin{equation}
\sqrt q\simeq2\times6\sqrt{\frac p4\cdot\frac16},\qquad q\simeq6p,\qquad
E\simeq-2|\bar\varepsilon|\,6p+Up .
\end{equation}
The threshold is $12|\bar\varepsilon|$, with $\bar\varepsilon$ counted per orbital. A numerical search over larger, particle-hole symmetric charge fluctuations also gives $12.000$. For this band it is 4.8 eV in place of 3.2 eV.

\emph{Band shape.} At the same width of 2.4 eV, $U_c$ is 4.8 eV for a flat density of states, 4.1 eV for a semicircular one, and 3.3 eV for a cubic band whose hopping along one axis is half that along the others. The width alone does not determine $U_c$.

\emph{A real case.} The band width is comparable to that of metallic V$_2$O$_3$, whose relevant bands are some 2 to 3 eV wide. This oxide is a metal at room temperature and an antiferromagnetic insulator at low temperature; chromium substitution can make it a paramagnetic insulator near room temperature. It breaks the one-orbital assumption, as vanadium carries two $d$ electrons in several orbitals. Degeneracy alone raises $U_c$ by half its value in the two-orbital estimate. The same counting for two electrons in three equivalent orbitals of this band gives about $15|\bar\varepsilon|$, nearly twice the one-orbital value. Crystal-field splitting and Hund exchange, left out here, move it again. Long-range Coulomb forces, lattice distortion and disorder are also missing. The calculation locates an equilibrium instability and gives no switching field or switching time for a device. The full set of values is in the numerical output that follows.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Example: simple cubic band, one electron per site
hopping t: 0.20 eV
full bandwidth 12 t: 2.40 eV
repulsion U: 2.50 eV
|ebar|/t: 2.0048
ebar: -0.4010 eV
critical U_c: 3.2077 eV
critical U_c: 0.11788 hartree
U/U_c: 0.7794
double occupancy d: 0.0552
reduction factor q: 0.3926
mass ratio 1/q: 2.547
kinetic part q*ebar: -0.1574 eV
interaction part U*d: 0.1379 eV
total energy per site: -0.0195 eV
energy of uncorrelated state, ebar+U/4: 0.2240 eV
numerical minimum d at U = 1.0 eV: 0.1721
numerical minimum d at U = 3.0 eV: 0.0162
numerical minimum d at U = 3.5 eV: 0.0000
Eight-site cube, same t (three neighbours per site)
cube: slope of d in x, many-body: 0.07813
cube: slope of d in x, local value 1/16: 0.06250
cube: curvature loss of q in x, many-body: 0.07813
cube: small-g kinetic energy, g^2 over g coefficient: 1.636
cube: U_c of the approximation: 2.400 eV
cube U/U_c=0.779 energy, approximation: -0.0146 eV
cube U/U_c=0.779 energy, full Gutzwiller state: -0.0544 eV
cube U/U_c=0.779 energy, exact diagonalization: -0.0759 eV
cube U/U_c=0.779 d, approximation: 0.0552
cube U/U_c=0.779 d, full Gutzwiller state: 0.0386
cube U/U_c=1.200 energy, approximation: 0.0000 eV
cube U/U_c=1.200 energy, full Gutzwiller state: -0.0310 eV
cube U/U_c=1.200 energy, exact diagonalization: -0.0517 eV
cube U/U_c=1.200 d, approximation: 0.0000
cube U/U_c=1.200 d, full Gutzwiller state: 0.0136
sum of P^4, hypercube with 3 neighbours: 0.01563
sum of P^4, hypercube with 101 neighbours: 0.00026
simple cubic lattice: nearest-neighbour P: 0.1671
simple cubic lattice: leading correction 4P^2: 0.1116
Neglected effects, sized for the example
antiferromagnet, Hartree-Fock energy: -0.0912 eV
antiferromagnet lower than metal above U: 0.975 eV
temperature: 300 K
free energy of metal: -0.0235 eV
free energy of free-spin insulator: -0.0179 eV
band narrowing that switches at this temperature: 4.4 %
band narrowing that switches at zero temperature: 22.1 %
threshold U/|ebar|, one orbital: 8.000
threshold U/|ebar|, two orbitals: 12.000
threshold U, two orbitals: 4.812 eV
U_c, flat density of states, same width: 4.800 eV
U_c, semicircular density of states, same width: 4.074 eV
U_c, cubic band with axial hopping halved, same width: 3.330 eV
\end{verbatim}
